# Periodic trains of permeable steps as one cyclic sparse system

## Result

Consider $N$ straight steps that repeat with period $L$. The surface descends to the right, and terrace $j$, of width $w_j$, lies between step $j$ on its left and step $j+1$ on its right. Let $a_j$ and $b_j$ be the adatom densities at the left and right edges of terrace $j$. With indices taken modulo $N$, these $2N$ numbers obey

$$
\begin{aligned}
(k_j^++p_j+K_j)a_j-X_jb_j-p_jb_{j-1}&=k_j^+c_j+Fq_j,\\
(k_j^-+p_j+K_{j-1})b_{j-1}-X_{j-1}a_{j-1}-p_ja_j&=k_j^-c_j+Fq_{j-1}.
\end{aligned}\tag{1}
$$

Here $F$ is the deposition rate per area, $c_j$ the equilibrium density at step $j$, $k_j^+$ and $k_j^-$ the attachment coefficients from its lower and upper sides, and $p_j$ its permeability. With diffusion coefficient $D$, desorption lifetime $\tau$, $\lambda=\sqrt{D\tau}$ and $z_j=w_j/\lambda$,

$$
K_j=\frac D\lambda\coth z_j,\qquad
X_j=\frac{D}{\lambda\sinh z_j},\qquad
q_j=\lambda\tanh\frac{z_j}{2}.
$$

Write (1) as $My=s$. Its solution satisfies

$$
\sum_jR_j+\sum_jE_j=FL,\tag{2}
$$

where $R_j$ is the incorporation at step $j$ and $E_j$ the desorption from terrace $j$, both per unit length of step. Equation (2) is necessary for a correct calculation but not sufficient: permeation cancels from it, so a conserving matrix with wrong connections also passes.

The formulas hold in any consistent units, including atomic units with temperature expressed as an energy.

## Eliminating the terrace interiors

Assume dilute adatoms, no islands, and steps that move slowly enough to be held fixed while the density relaxes. On one terrace, with $0\le x\le w$,

$$
D\rho''-\rho/\tau+F=0 .
$$

The shifted density $u=\rho-F\tau$ obeys $u''=u/\lambda^2$. With $\alpha=a-F\tau$ and $\beta=b-F\tau$, the solution with the required edge values is

$$
u(x)=\frac{\alpha\sinh[(w-x)/\lambda]+\beta\sinh(x/\lambda)}{\sinh z}.
$$

An atom leaving through the left edge moves toward negative $x$, so the outgoing flux there is $J^L=+D\rho'(0)$. Differentiation gives

$$
J^L=\frac D\lambda\left(-\alpha\coth z+\frac{\beta}{\sinh z}\right)
=-Ka+Xb+F\tau(K-X).
$$

Since $\coth z-1/\sinh z=(\cosh z-1)/\sinh z=\tanh(z/2)$ and $D/\lambda^2=1/\tau$,

$$
K-X=\frac D\lambda\tanh\frac z2=\frac q\tau .\tag{3}
$$

Therefore $J^L=-Ka+Xb+Fq$. At the right edge the outgoing flux is $J^R=-D\rho'(w)$, and exchanging the two edges gives $J^R=Xa-Kb+Fq$.

Without desorption, $\tau\to\infty$ and $z\to0$, so $K,X\to D/w$ and $q\to w/2$. Each edge then collects half of the deposition, corrected by the flux $D(b-a)/w$ between the edges.

## Connecting the terraces

Step $j$ touches its lower terrace at density $a_j$ and its upper terrace at density $b_{j-1}$. Linear kinetics gives

$$
\begin{aligned}
J_j^L&=k_j^+(a_j-c_j)+p_j(a_j-b_{j-1}),\\
J_{j-1}^R&=k_j^-(b_{j-1}-c_j)+p_j(b_{j-1}-a_j).
\end{aligned}
$$

The $p_j$ terms describe atoms that cross the step without joining it. They cancel in the sum, which leaves the incorporation

$$
R_j=k_j^+(a_j-c_j)+k_j^-(b_{j-1}-c_j),\qquad v_j=R_j/n_s,
$$

with $n_s$ the number of sites per area in one layer. Positive $v_j$ means motion to the right, over the lower terrace. Inserting the terrace fluxes and moving the unknown densities to the left gives (1).

In the order $a_0,b_0,a_1,b_1,\ldots$, the left edge of terrace $j$ has index $2j$, and the upper side of step $j$ has index $(2j-1)\bmod 2N$. Assembly proceeds as follows.

1. Compute $K_j$, $X_j$ and $q_j$ for each terrace, using the stated limits when desorption is absent.
2. Put the sums in parentheses in (1) on the diagonal, and the right-hand sides in $s$.
3. Enter $-X_j$ symmetrically between $a_j$ and $b_j$.
4. Enter $-p_j$ symmetrically between $a_j$ and $b_{j-1}$, including the link that closes the ring.
5. Solve for $y$ and compute $R_j$, $v_j$ and the balance.

For $N=1$, steps 3 and 4 address the same matrix entry. The contributions must be added, giving $-(X_0+p_0)$.

The matrix is tridiagonal apart from two corner entries. For trains of 1000 and 2000 steps, a sparse factorization in this order stored 6.04 and 6.02 entries per unknown, so its storage grew linearly.

## Existence, uniqueness and sign

Multiplying (1) from the left by $y^T$ and using (3) to complete squares gives

$$
\begin{aligned}
y^TMy=\sum_j\Big[&k_j^+a_j^2+k_j^-b_{j-1}^2+\frac{q_j}{\tau}(a_j^2+b_j^2)\\
&+X_j(a_j-b_j)^2+p_j(a_j-b_{j-1})^2\Big].
\end{aligned}
$$

For non-negative coefficients this cannot be negative. With desorption it vanishes only for $y=0$. Without desorption, the $X_j$ terms force equal densities across each terrace, and the $p_j$ terms force equality across permeable steps. The matrix is then positive definite if every group of terraces joined by permeable steps has at least one edge with nonzero attachment. If a group has none, its constant density is a null vector: for $F>0$ deposited atoms have nowhere to go and no steady state exists, while for $F=0$ the steady state is not unique.

The solution is also non-negative when $F,c_j\ge0$. Split it as $y=y_+-y_-$, with non-negative parts that are never nonzero at the same index. Off-diagonal entries of $M$ are non-positive, so $y_-^TMy_+\le0$. Since $s\ge0$,

$$
0\le y_-^Ts=y_-^TMy_+-y_-^TMy_-\le-y_-^TMy_- .
$$

Positive definiteness then requires $y_-=0$.

## What the global balance measures

Integrating the terrace solution requires

$$
\int_0^w\frac{\sinh(x/\lambda)}{\sinh z}\,dx
=\lambda\frac{\cosh z-1}{\sinh z}=q .
$$

The other hyperbolic term has the same integral, so

$$
E_j=\frac1\tau\int_0^{w_j}\rho\,dx
=Fw_j+\frac{q_j}{\tau}(a_j+b_j-2F\tau).\tag{4}
$$

Now take any trial vector $\tilde y$, correct or not, and let $r=M\tilde y-s$. Summing the components of $r$ cancels all permeation terms. The attachment terms give $\sum_jR_j$, while (3) gives $\sum_j(q_j/\tau)(\tilde a_j+\tilde b_j-2F\tau)$. By (4), the latter is $\sum_jE_j-FL$. Thus

$$
\delta\equiv\sum_jR_j+\sum_jE_j-FL=\sum_i r_i .\tag{5}
$$

For the solution $r=0$, which proves (2). Equation (5) also shows the weakness of the test: it examines one combination of $2N$ residuals, and errors of opposite sign cancel.

The largest residual gives a stronger check. The row sums of $M$ are $k_j^++q_j/\tau$ and $k_j^-+q_{j-1}/\tau$. Let $\sigma$ be the smallest and suppose $\sigma>0$. Then $M\mathbf 1\ge\sigma\mathbf 1$ component by component. The sign argument above shows that $M^{-1}$ has no negative entries, so $M^{-1}\mathbf 1\le\mathbf 1/\sigma$. The density error $e=M^{-1}r$ therefore obeys

$$
\max_i|e_i|\le\frac{\max_i|r_i|}{\sigma}.\tag{6}
$$

This controls the algebraic error for the matrix used. It cannot show that the matrix represents the intended train; that requires an independently built solution.

## Error of an independent grid

Divide a terrace into $m$ intervals of length $h$, with half a cell assigned to each edge. In the interior, conservation gives

$$
\frac{u_{i+1}-2u_i+u_{i-1}}{h^2}=\frac{u_i}{\lambda^2}.
$$

Solutions $e^{\pm i\theta}$, with $i$ the grid index, require $2\cosh\theta-2=h^2/\lambda^2$, or $\sinh(\theta/2)=h/(2\lambda)$. The flux from the left half-cell into the step is

$$
J_h^L=\frac Dh(u_1-u_0)-\frac{h}{2\tau}u_0
=\frac Dh(u_1-u_0\cosh\theta),
$$

because $h^2/(2\lambda^2)=\cosh\theta-1$. Insert

$$
u_i=\frac{\alpha\sinh[(m-i)\theta]+\beta\sinh(i\theta)}{\sinh(m\theta)}
$$

and expand $\sinh[(m-1)\theta]$. The result is

$$
J_h^L=\frac{D\sinh\theta}{h}
\left[-\alpha\coth(m\theta)+\frac{\beta}{\sinh(m\theta)}\right].
$$

This has the same form as the continuum flux. The changes are

$$
\begin{aligned}
\frac{D\sinh\theta}{h}&=\frac D\lambda\sqrt{1+\frac{h^2}{4\lambda^2}}
=\frac D\lambda\left(1+\frac{h^2}{8\lambda^2}+\cdots\right),\\
m\theta&=z\left(1-\frac{h^2}{24\lambda^2}+\cdots\right).
\end{aligned}
$$

The grid error is therefore second order in $h$, and it disappears without desorption. A five-step train tested this with $D=1$, $\tau=2$, $F=1$, random widths between 0.5 and 3, and unequal step coefficients. Going from 50 to 100 intervals per terrace gave an observed order of 1.9998 in the incorporation rates.

## Limits and range of influence

**Impermeable steps.** Set $p_j=0$, $\tau=\infty$, and use equal $c$, $k^+$ and $k^-$ at all steps. Define $\ell_\pm=D/k^\pm$. On one terrace, $a-c=J^L/k^+$ and $b-c=J^R/k^-$. Hence

$$
J^L=\frac{Fw}{2}+\frac{\ell_-J^R-\ell_+J^L}{w},\qquad J^R=Fw-J^L .
$$

Eliminating $J^R$ gives

$$
\frac{J^L}{Fw}=\frac{w/2+\ell_-}{w+\ell_++\ell_-}.\tag{7}
$$

Harder attachment from the upper side, $\ell_->\ell_+$, sends more than half of the atoms to the step at the left edge.

**Transparent steps.** As $p_j\to\infty$ the densities on the two sides merge, $a_j=b_{j-1}=\rho_j$. Adding the two rows for each step removes $p_j$ and leaves $N$ equations in which attachment enters through $k_j^++k_j^-$. The asymmetry between the two sides no longer affects the velocities.

**A uniform train.** With identical steps, equal widths and no desorption, symmetry makes all $R_j$ equal. Equation (2) gives $v=Fw/n_s$ for every permeability, so this case cannot test the value of $p$.

**Local disturbances.** Away from a disturbance in an otherwise uniform train, the density changes obey (1) with zero source. Insert $a_j=A_0\mu^j$ and $b_j=B_0\mu^j$:

$$
\begin{aligned}
A A_0&=(X+p/\mu)B_0,&A&=k^++p+K,\\
B B_0&=(X+p\mu)A_0,&B&=k^-+p+K.
\end{aligned}
$$

Multiplying the equations and expanding gives

$$
\mu+\frac1\mu=\frac{AB-X^2-p^2}{Xp}.\tag{8}
$$

Since $A,B\ge X+p$, the right side is at least 2, and a real root with $0<\mu\le1$ exists. It is the factor by which the influence falls from one step to the next. If attachment or desorption is present, the right side diverges as $p\to0$, and $\mu\to0$.

## Worked example

Take eight terraces of widths 12, 20, 15, 22, 10, 18, 14 and 17 nm at 900 K, where $k_BT=0.07756$ eV. Assume a lattice parameter $g=0.565$ nm, with two sites per area $g^2$ in each layer. Then $n_s=2/g^2=6.2652$ nm$^{-2}$, the hop length is $d=g/\sqrt2=0.3995$ nm and the layer height is $g/2=0.2825$ nm. Let $\nu=10^{13}$ s$^{-1}$ be the total attempt rate, shared equally among four hop directions. With a barrier of 1.30 eV,

$$
D=\frac{d^2\nu}{4}e^{-1.30/0.07756}=2.10\times10^4\ \text{nm}^2/\text{s}
=2.10\times10^{-10}\ \text{cm}^2/\text{s}.
$$

Coefficients of the form $(D/d)e^{-E/k_BT}$, with extra barriers of 0.15, 0.25 and 0.10 eV, give $k^+=7583$, $k^-=2089$ and $p=14448$ nm/s. A formation energy $E_f=0.40$ eV gives $c=n_se^{-E_f/k_BT}=0.03606$ nm$^{-2}$. A desorption energy $E_d=2.50$ eV, with the same attempt rate, gives $\tau=\nu^{-1}e^{E_d/k_BT}=9.99$ s and $\lambda=457$ nm.

At step 0 the solution has $a_0=0.040618$ and $b_7=0.041600$ nm$^{-2}$. Its velocity is

$$
v_0=\frac{7583(0.004558)+2089(0.005540)}{6.2652}
\approx7.36\ \text{nm/s}.
$$

The permeation flux $p(b_7-a_0)\approx14.2$ nm$^{-1}$s$^{-1}$ runs from the upper to the lower terrace. It is about 31% of the incorporation, 46.1 nm$^{-1}$s$^{-1}$.

Deposition of 0.50 layers/s supplies 400.971 nm$^{-1}$s$^{-1}$ over the period. Incorporation takes 400.391 and desorption 0.580 in the same unit. The defect relative to deposition is $8.5\times10^{-16}$. Because desorption is 0.145% of deposition, a balance tolerance looser than that could not detect its omission from the sum. If desorption is left out of both the matrix and the sum, the balance still holds and no tolerance reveals the omission.

With all else fixed, setting $p=0$ shows that permeability changes individual speeds by up to 4.0%, relative to the sealed train. The largest increases are at steps 0 and 4, whose lower terraces are the narrowest. Two effects contribute. Permeation weakens the bias toward collection from the lower side, as the transparent limit suggests, and it also shares atoms between neighbouring terraces even when $k^+=k^-$. With both coefficients set to their mean, the same $p$ changes the speed by $+1.7\%$ at step 0 and by $-0.4\%$ at step 4. The gain at step 4 thus comes from the weaker bias, and the gain at step 0 from both effects.

Two faulty matrices show what the balance detects. First, connect $a_j$ to $b_j$ instead of $b_{j-1}$ with the same $p$. The column sums are unchanged and the computed defect is zero, yet one speed is wrong by 18.7%. Second, omit the closing off-diagonal pair but keep its diagonal terms. By (5), the defect is $-p(a_0+b_7)$, evaluated with the faulty densities. Its value is $-336.8$ nm$^{-1}$s$^{-1}$, or 84% of deposition in size. Removing the diagonal terms too would describe an impermeable step 0, and the balance would hold again.

For a uniform train with the mean width, 16 nm, (8) gives $\mu=0.0926$. Widening one terrace of a 24-step train by 2 nm reproduced this decay. Two steps farther away, the response is below 1% of its starting value.

## Relation to a real surface

The example is modelled on GaAs(001) molecular-beam epitaxy. Its mean miscut is 1.01° and its growth rate is 0.141 nm/s, or 0.508 µm/h. The energies are rough effective parameters for gallium adatoms under excess arsenic. They represent no particular miscut direction, although diffusion and step kinetics on this surface depend on it. The assumed permeability is not an established property of this surface. Changing its barrier by ±0.05 eV alters speeds by at most 0.28%; raising the temperature by 20 K alters them by at most 0.26%. The attachment barriers matter more: a change of ±0.05 eV alters speeds by up to 1.1% for the lower side and 0.5% for the upper side.

Real steps move and adatoms occupy sites. The peak coverage is 0.82%, the ratio $vw/D$ formed from the largest speed and width is 0.0096, and the diffusion time $w^2/D$ for the widest terrace is 1.2% of the layer time. These ratios suggest that the velocity corrections are at most of order one percent.

Islands are a less certain omission. For island edge energy $\gamma$ per length, the energy of a circular island is $2\pi R\gamma-\pi R^2n_sk_BT\ln(\rho/c)$. Its maximum over the radius $R$ is

$$
G^*=\frac{\pi\gamma^2}{n_sk_BT\ln(\rho/c)}.
$$

With an assumed $\gamma=0.30$ eV/nm and the peak density 0.0511 nm$^{-2}$, $G^*=1.67$ eV. The rough estimate $D\rho^2e^{-G^*/k_BT}w^2t$, with $t=2$ s per layer, gives $2\times10^{-5}$ islands on a square of the widest terrace. If $\gamma$ were 0.20 eV/nm, $G^*$ would fall to 0.74 eV and the estimate would rise to about 4. The estimate is just as sensitive to the inputs that set the supersaturation. At $\gamma=0.30$ eV/nm and the same extra barriers, a diffusion barrier of 1.35 eV gives $G^*=0.99$ eV and about 0.1 islands, and 1.40 eV gives $G^*=0.63$ eV and about 13. A formation energy of 0.50 eV gives $G^*=0.63$ eV and about 4. The prefactor itself is reliable only to about an order of magnitude. Pure step flow is therefore conditional on the edge, diffusion and formation energies together, and none of them is known here to the accuracy needed. If islands form, they take atoms from the steps and the computed velocities no longer apply.

The complete set of values is in the numerical output below.

## Computed results

```
temperature 900 K; thermal energy 0.07756 eV
lattice parameter (rough) 0.565 nm; hop length 0.3995 nm
site density 6.2652 nm^-2; layer height 0.2825 nm
attempt rate 1.0e+13 s^-1
diffusion, desorption, formation energy 1.30 2.50 0.40 eV
extra barriers: lower, upper, permeation 0.15 0.25 0.10 eV
deposition 0.50 layers/s = 3.1326 nm^-2 s^-1
mean terrace 16.00 nm; miscut 1.012 degree
diffusion coefficient 2.0957e+04 nm^2/s = 2.096e-10 cm^2/s
desorption lifetime 9.9858 s
desorption length 457.46 nm
equilibrium density 0.036060 nm^-2
lower attachment coefficient 7582.821 nm/s
upper attachment coefficient 2088.601 nm/s
permeability coefficient 14448.358 nm/s
step; right terrace nm; lower, upper density nm^-2; speed, sealed speed nm/s
0 12.0 0.040618 0.041600 7.36269 7.08248
1 20.0 0.041140 0.041537 7.97336 8.21635
2 15.0 0.041463 0.042581 8.71225 8.60943
3 22.0 0.041823 0.042432 9.09819 9.40353
4 10.0 0.040896 0.042336 7.94490 7.63654
5 18.0 0.040647 0.041000 7.19776 7.25440
6 14.0 0.040960 0.041952 7.89365 7.87572
7 17.0 0.040923 0.041577 7.72461 7.82593
deposition per step length 400.97110189 nm^-1 s^-1
incorporation per step length 400.39100005 nm^-1 s^-1
desorption per step length 0.58010184 nm^-1 s^-1
relative balance defect 8.5e-16
largest speed change from permeability 4.038 percent
growth rate 0.141046 nm/s = 0.50776 um/h
miswired relative balance defect 0.0e+00
miswired largest speed error 18.703 percent
missing closing link: defect -336.8144 nm^-1 s^-1
influence factor per step: formula 0.0925845, solve 0.0925845
factor entries per unknown, 1000 and 2000 steps 6.042 6.021
random train: observed grid order 1.9998
peak density 0.051110 nm^-2; coverage 0.8158 percent
step motion number (speed x width / D) 9.551e-03
adatom relaxation time / layer time 1.155e-02
assumed island edge energy 0.30 eV/nm
critical island energy 1.6683 eV
rough islands per square of widest terrace per layer 2.41e-05
largest speed change for +20 K 0.2602 percent
largest speed change for permeation barrier +/-0.05 eV 0.2757 percent
```
